# Resonant magnetopolaron splitting in bulk and in a two-dimensional layer: a numerical check

```python
"""Resonant magnetopolaron at weak Froehlich coupling alpha.

Result under test, at cyclotron energy = LO phonon energy:
  bulk : sharp level at -(alpha/2)**(2/3), weight 2/3, and a continuum
         resonance with maximum at 5**(-1/3)*(alpha/2)**(2/3), weight 1/3;
  layer: (zero thickness) two sharp levels split by pi**(1/4)*sqrt(alpha).
Model units: hbar = band mass = LO frequency = 1; magnetic length = 1.
Energies are measured from the threshold 'Landau level 0 + one phonon'.
  q    : phonon wave vector across the field, x = q**2/2 = u**2
  qz   : phonon wave vector along the field
  kappa: decay constant along the field, energy = -kappa**2/2
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, j0


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (b + a), 0.5 * (b - a) * w


U, WU = gauss(0.0, 7.0, 240)


def weight_from_0(n, x):
    """Squared plane-wave matrix element, Landau level 0 to n."""
    return np.exp(-x + n * np.log(x) - gammaln(n + 1))


def weight_from_1(n, x):
    """Squared plane-wave matrix element, Landau level 1 to n."""
    return (n - x)**2 * np.exp(-x + (n - 1) * np.log(x) - gammaln(n + 1))


def displacement(beta, size=60):
    """Cyclotron part of a plane wave as a matrix in Landau levels."""
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    return expm(beta * lower.T - np.conj(beta) * lower)


# Coupling normalization: zero-field second-order energy must be -alpha.
zero_field = quad(lambda q: 4 * np.pi * q**2 / (2 * np.pi)**3
                  * 2 * np.sqrt(2) * np.pi / q**2 / (1 + q**2 / 2),
                  0, np.inf)[0]
assert abs(zero_field - 1) < 1e-7
# Landau-level weights against matrix exponentials.
D = displacement(0.9 * np.exp(0.4j))
for n in range(7):
    assert abs(abs(D[n, 0])**2 - weight_from_0(n, 0.81)) < 1e-10
    assert abs(abs(D[n, 1])**2 - weight_from_1(n, 0.81)) < 1e-10


# ---------------- bulk: resonant one-phonon problem ----------------
def bulk_self_energy(alpha, kappa):
    return -2 * alpha / kappa * np.sum(
        WU * U**2 * np.exp(-U**2) / (np.sqrt(2) * U + kappa))


def bulk_kappa(alpha, offset=0.0):
    return brentq(lambda k: -k**2 / 2 - offset * alpha
                  - bulk_self_energy(alpha, k), 1e-4, 5.0, xtol=1e-13)


def bulk_diagonalization(alpha, size=800):
    """Level 1 coupled to level 0 plus a phonon, on a grid in qz."""
    scale = np.sqrt(2) * (alpha / 2)**(1 / 3)
    phi = (np.arange(size) + 0.5) * np.pi / (2 * size)
    qz = scale * np.tan(phi)
    dqz = scale / np.cos(phi)**2 * np.pi / (2 * size)
    q = np.sqrt(2) * U
    dq = np.sqrt(2) * WU
    density = q * dq / (2 * np.pi) * U**2 * np.exp(-U**2)
    strength = 2 * np.sqrt(2) * np.pi * alpha * np.sum(
        density / (q**2 + qz[:, None]**2), axis=1)
    coupling = np.sqrt(2 * dqz / (2 * np.pi) * strength)
    H = np.diag(np.concatenate(([0.0], qz**2 / 2)))
    H[0, 1:] = coupling
    H[1:, 0] = coupling
    energy, vectors = np.linalg.eigh(H)
    return energy, vectors[0]**2


tiny = 1e-9
e_a, w_a = bulk_diagonalization(tiny)
e_b, w_b = bulk_diagonalization(10 * tiny)
bulk_exponent = np.log10(e_b[0] / e_a[0])
unit_a = (tiny / 2)**(2 / 3)
assert abs(bulk_exponent - 2 / 3) < 0.003
assert abs(e_a[0] / unit_a + 1) < 0.005
assert abs(w_a[0] - 2 / 3) < 0.003
# Continuum: cumulative weight at energy unit_a, and place of the maximum.
below = np.sum(w_a[(e_a > 0) & (e_a < unit_a)])
cumulative = 2 / (3 * np.pi) * np.arctan(1.0)
assert abs(below - cumulative) < 0.003
spectral = w_a[1:] / np.gradient(e_a[1:])
peak_ratio = e_a[1:][np.argmax(spectral)] / unit_a
assert abs(peak_ratio - 5**(-1 / 3)) < 0.03

# ---------------- layer: many Landau levels, one phonon ----------------
# Integral of the bulk coupling over qz gives the layer coupling.
q_test = 0.7
layer_coupling = quad(lambda z: 2 * np.sqrt(2) * np.pi
                      / (q_test**2 + z**2) / (2 * np.pi),
                      -np.inf, np.inf)[0]
assert abs(layer_coupling - np.sqrt(2) * np.pi / q_test) < 1e-6
UL, WL = gauss(0.0, 23.0, 600)
XL = UL**2


def layer_diagonalization(alpha, levels=150):
    q = np.sqrt(2) * UL
    measure = np.sqrt(2) * WL * q / (2 * np.pi) * np.sqrt(2) * np.pi / q
    H = np.diag(np.concatenate(([0.0], np.arange(levels, dtype=float))))
    for n in range(levels):
        c = np.sqrt(alpha * np.sum(measure * weight_from_1(n, XL)))
        H[0, n + 1] = H[n + 1, 0] = c
    energy, vectors = np.linalg.eigh(H)
    return energy[1] - energy[0], vectors[0, :2]**2


split_a, weights_a = layer_diagonalization(1e-6)
split_b, weights_b = layer_diagonalization(1e-5)
layer_exponent = np.log10(split_b / split_a)
assert abs(layer_exponent - 0.5) < 1e-3
assert abs(split_a / (np.pi**0.25 * 1e-3) - 1) < 1e-3
assert np.all(abs(weights_a - 0.5) < 3e-3)


# ---------------- off-resonant levels, relative to threshold -------------
def offsets(levels):
    """Shift of level 1 minus shift of level 0, divided by alpha."""
    layer = bulk = 0.0
    for n in range(1, levels + 1):
        diff = WL * (weight_from_0(n - 1, XL) - weight_from_1(n, XL))
        kn = np.sqrt(2 * n)
        layer += np.sum(diff) / n
        bulk += 2 * np.sum(diff / (kn * (np.sqrt(2) * UL + kn)))
    return layer, bulk


layer_offset, bulk_offset = offsets(200)
bulk_offset_short = offsets(100)[1]
assert abs(layer_offset - np.sqrt(np.pi) / 2 * (1 - np.log(2))) < 2e-4
assert abs(bulk_offset - bulk_offset_short) < 1e-3


# ---------------- several phonons ----------------
# Small model: Landau ladder and one phonon mode, up to seven phonons.
def many_phonon_split(lam, n_el=24, n_ph=8):
    wave = displacement(0.8j, 80)[:n_el, :n_el]
    b = np.diag(np.sqrt(np.arange(1, n_ph)), 1)
    V = np.kron(wave, b)
    H = (np.kron(np.diag(np.arange(n_el)), np.eye(n_ph))
         + np.kron(np.eye(n_el), np.diag(np.arange(n_ph)))
         + lam * (V + V.conj().T))
    e = np.linalg.eigvalsh(H)
    first_order = 2 * lam * abs(wave[1, 0])
    return (e[2] - e[1]) / first_order - 1, (e[2] + e[1]) / 2 - 1


err1, mean1 = many_phonon_split(0.01)
err2, mean2 = many_phonon_split(0.02)
assert abs(err2 / err1 - 4) < 0.2      # relative error is second order
assert abs(mean2 / mean1 - 4) < 0.2    # common shift is second order

# Crossed two-phonon process: angular average from matrices.
r1, r2 = 0.8, 1.1
average = 0.0
angles = 2 * np.pi * np.arange(32) / 32
B = displacement(r1)
Bm = displacement(-r1)
for angle in angles:
    C = displacement(r2 * np.exp(1j * angle))
    Cm = displacement(-r2 * np.exp(1j * angle))
    # full plane waves commute, so the guiding-centre phase is the inverse
    phase = 1 / (C @ B @ Cm @ Bm)[0, 0]
    chain = np.sum(B[0, :] * Cm[:, 0] / (np.arange(60) + 1))
    average += phase * C[1, 0] * chain * Bm[0, 1] / len(angles)
expected = np.exp(-r1**2 - r2**2) * (1 - j0(2 * r1 * r2))
assert abs(average - expected) < 1e-8
uu = U[:, None] * U[None, :]
crossed = np.sum(4 * np.outer(WU * np.exp(-U**2), WU * np.exp(-U**2))
                 * (1 - j0(2 * uu)) / uu)
assert abs(crossed - np.pi**2 / 12) < 1e-7

# ---------------- worked example: rough values, GaAs regime --------------
mass_ratio, lo_meV, eps_inf, eps_static = 0.07, 36.0, 11.0, 13.0
mass = mass_ratio * const.m_e
lo_J = lo_meV * 1e-3 * const.e
alpha = (const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar)
         * np.sqrt(mass / (2 * lo_J)) * (1 / eps_inf - 1 / eps_static))
field = mass * lo_J / (const.hbar * const.e)
length_nm = np.sqrt(const.hbar / (const.e * field)) * 1e9

lead = (alpha / 2)**(2 / 3)
lead_peak = 5**(-1 / 3) * lead
kappa_res = bulk_kappa(alpha)
grid_level = bulk_diagonalization(alpha)[0][0]
assert abs(grid_level / (-kappa_res**2 / 2) - 1) < 2e-3
kappa = bulk_kappa(alpha, bulk_offset)
level = -kappa**2 / 2


def spectrum(energy):
    k = np.sqrt(2 * energy)
    s = bulk_self_energy(alpha, -1j * k) + bulk_offset * alpha
    return -np.imag(1 / (energy - s)) / np.pi


h = 1e-5
slope = -(bulk_self_energy(alpha, kappa + h)
          - bulk_self_energy(alpha, kappa - h)) / (2 * h * kappa)
pole_weight = 1 / (1 - slope)
continuum_weight = quad(lambda s: 2 * s * spectrum(s * s), 0, 6,
                        points=[0.1, 0.3, 1.0], limit=200)[0]
assert abs(pole_weight + continuum_weight - 1) < 1e-3
peak = minimize_scalar(lambda e: -spectrum(e), bounds=(1e-4, 0.5),
                       method="bounded", options={"xatol": 1e-8}).x
k_up, k_dn = [bulk_kappa(alpha * f, bulk_offset) for f in (1.01, 1 / 1.01)]
local_exponent = 2 * np.log(k_up / k_dn) / (2 * np.log(1.01))
crossed_term = -np.pi**2 * alpha**2 / (24 * kappa**2)

layer_split = np.pi**0.25 * np.sqrt(alpha)
layer_split_levels = layer_diagonalization(alpha)[0]


# Well of finite width with hard walls, lowest subband.
def well_split(width):
    m = 300
    z = (np.arange(m) + 0.5) / m
    rho = 2 * np.sin(np.pi * z)**2 / m
    dist = np.abs(z[:, None] - z[None, :]) * width
    u, w = gauss(0.0, 6.0, 48)
    form = np.array([rho @ np.exp(-np.sqrt(2) * ui * dist) @ rho for ui in u])
    return 2 * np.sqrt(alpha * np.sum(w * u**2 * np.exp(-u**2) * form))


assert abs(well_split(1e-3) / layer_split - 1) < 2e-3
well_nm = 10.0
real_split = well_split(well_nm / length_nm)
confinement = np.pi**2 / 2 / (well_nm / length_nm)**2 * lo_meV
subband_gap = 3 * confinement

gap_meV = 1500.0


def nonparabolic(e):
    return gap_meV / 2 * (np.sqrt(1 + 4 * e / gap_meV) - 1)


def cyclotron_loss(base):
    return lo_meV - (nonparabolic(base + 1.5 * lo_meV)
                     - nonparabolic(base + 0.5 * lo_meV))


mobility = 1e5
tau = mobility * 1e-4 * mass / const.e
rate_meV = const.hbar / tau / const.e * 1e3
broadening = np.sqrt(lo_meV * rate_meV)
kB = const.k / const.e * 1e3
states_cm2 = const.e * field / const.h * 1e-4
density_cm2 = 1e11


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Bulk exponent from diagonalization", bulk_exponent)
show("Bulk level / (alpha/2)^(2/3), alpha=1e-9", e_a[0] / unit_a)
show("Bulk sharp-level weight, alpha=1e-9", w_a[0])
show("Bulk maximum / (alpha/2)^(2/3), alpha=1e-9", peak_ratio, "", 3)
show("Layer exponent from diagonalization", layer_exponent)
show("Layer splitting / sqrt(alpha), alpha=1e-6", split_a / 1e-3)
show("pi^(1/4)", np.pi**0.25)
show("Layer off-resonant offset / alpha", layer_offset)
show("Bulk off-resonant offset / alpha", bulk_offset, "", 3)
show("Many-phonon model: error ratio on doubling coupling", err2 / err1)
show("Crossed double integral (pi^2/12)", crossed, "", 6)
show("Input band mass", mass_ratio, "m_e")
show("Input LO phonon energy", lo_meV, "meV")
show("Input high-frequency dielectric constant", eps_inf)
show("Input static dielectric constant", eps_static)
show("Coupling alpha", alpha)
show("Resonance field", field, "T")
show("Magnetic length", length_nm, "nm")
show("Bulk leading law: sharp level", -lead * lo_meV, "meV")
show("Bulk leading law: continuum maximum", lead_peak * lo_meV, "meV")
show("Bulk leading law: separation", (lead + lead_peak) * lo_meV, "meV")
show("Bulk full resonant integral: level", -kappa_res**2 / 2 * lo_meV, "meV")
show("Bulk off-resonant offset", bulk_offset * alpha * lo_meV, "meV", 3)
show("Bulk integral plus offset: level", level * lo_meV, "meV")
show("Bulk integral plus offset: maximum", peak * lo_meV, "meV")
show("Bulk integral plus offset: separation", (peak - level) * lo_meV, "meV")
show("Bulk sharp-level weight", pole_weight)
show("Bulk continuum weight", continuum_weight)
show("Bulk local exponent of level at this alpha", local_exponent)
show("Bulk crossed two-phonon small-kappa limit, too large in size here", crossed_term * lo_meV, "meV", 2)
show("Layer leading law: splitting", layer_split * lo_meV, "meV")
show("Layer with 150 Landau levels, one phonon: splitting",
     layer_split_levels * lo_meV, "meV")
show("Layer off-resonant offset", layer_offset * alpha * lo_meV, "meV", 3)
show("Well width", well_nm, "nm")
show("Well splitting", real_split * lo_meV, "meV")
show("Well spacing of two lowest subbands", subband_gap, "meV")
show("Input band gap for nonparabolicity", gap_meV, "meV")
show("Loss of cyclotron energy, bulk", cyclotron_loss(0.0), "meV", 3)
show("Loss of cyclotron energy, well", cyclotron_loss(confinement), "meV", 3)
show("Input mobility", mobility, "cm2/Vs")
show("hbar/tau", rate_meV, "meV", 3)
show("Disorder broadening if lifetime equals transport time", broadening, "meV", 2)
show("Thermal energy at 4 K", kB * 4, "meV", 3)
for T in (77, 300):
    show(f"LO phonon occupation at {T} K", 1 / np.expm1(lo_meV / (kB * T)),
         "", 3)
show("States per spin-split Landau level", states_cm2, "cm^-2", 3)
show("Input sheet density", density_cm2, "cm^-2")
show("Filling of lowest spin-split level", density_cm2 / states_cm2, "", 3)
print("ALL CHECKS PASSED")
```

Printed output:

```
Bulk exponent from diagonalization: 0.6662
Bulk level / (alpha/2)^(2/3), alpha=1e-9: -0.9991
Bulk sharp-level weight, alpha=1e-9: 0.6664
Bulk maximum / (alpha/2)^(2/3), alpha=1e-9: 0.587
Layer exponent from diagonalization: 0.5
Layer splitting / sqrt(alpha), alpha=1e-6: 1.331
pi^(1/4): 1.331
Layer off-resonant offset / alpha: 0.2719
Bulk off-resonant offset / alpha: 0.191
Many-phonon model: error ratio on doubling coupling: 4.002
Crossed double integral (pi^2/12): 0.822467
Input band mass: 0.07 m_e
Input LO phonon energy: 36 meV
Input high-frequency dielectric constant: 11
Input static dielectric constant: 13
Coupling alpha: 0.07194
Resonance field: 21.77 T
Magnetic length: 5.499 nm
Bulk leading law: sharp level: -3.923 meV
Bulk leading law: continuum maximum: 2.294 meV
Bulk leading law: separation: 6.217 meV
Bulk full resonant integral: level: -3.108 meV
Bulk off-resonant offset: 0.495 meV
Bulk integral plus offset: level: -2.815 meV
Bulk integral plus offset: maximum: 3.047 meV
Bulk integral plus offset: separation: 5.862 meV
Bulk sharp-level weight: 0.5742
Bulk continuum weight: 0.4258
Bulk local exponent of level at this alpha: 0.5742
Bulk crossed two-phonon small-kappa limit, too large in size here: -0.49 meV
Layer leading law: splitting: 12.85 meV
Layer with 150 Landau levels, one phonon: splitting: 12.99 meV
Layer off-resonant offset: 0.704 meV
Well width: 10 nm
Well splitting: 10.07 meV
Well spacing of two lowest subbands: 161.2 meV
Input band gap for nonparabolicity: 1500 meV
Loss of cyclotron energy, bulk: 1.6 meV
Loss of cyclotron energy, well: 3.66 meV
Input mobility: 1e+05 cm2/Vs
hbar/tau: 0.165 meV
Disorder broadening if lifetime equals transport time: 2.4 meV
Thermal energy at 4 K: 0.345 meV
LO phonon occupation at 77 K: 0.00442
LO phonon occupation at 300 K: 0.331
States per spin-split Landau level: 5.26e+11 cm^-2
Input sheet density: 1e+11 cm^-2
Filling of lowest spin-split level: 0.19
ALL CHECKS PASSED
```
